# Dipole Length and Hole-Tunnelling Coupling from a Bilayer MoS2 Stark Fan: a program that tests the result

```python
# Stark fan of interlayer excitons (IE) coupled to B excitons in bilayer MoS2.
# Result under test: blocks s=+1,-1, H_s=[[E_I-s*p,t],[t,E_B]], p=e*d*F,
# have sorted lines L1<L2<E_B<L3<L4 which determine p, E_I, E_B and t:
#   p=(L2+L4-L1-L3)/2, E_B=(L2*L4-L1*L3)/(2p), t^2=(L3-E_B)(E_B-L1).
# The field inside the bilayer is F=V/(L_b+eps_b*L_h/eps_h). For weak
# tunnelling t=t_h*<IE 1s|B 1s>, with t_h the single-hole tunnelling energy;
# excited pair states correct this at larger t_h, and their effect is sized.
# Internal units: eV, nm, V. Material parameters are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, least_squares
from scipy.special import j0, struve, y0

rng = np.random.default_rng(7)
q_e = const.e
reduced_mass = 0.25        # electron masses
kappa = 4.0                # dielectric constant around the sheets
r_screen = 1.0             # sheet screening length in that medium, nm
spacing = 0.615            # distance of layer centres, nm
spin_orbit = 0.160         # valence splitting, eV
t_hole = 0.040             # hole tunnelling, eV
E_B = 2.100                # uncoupled B exciton, eV
eps_h, eps_b = 3.5, 6.5    # static out-of-plane constants, hBN and MoS2
L_h, L_b = 30.0, 2 * spacing
V_max = 9.0
coulomb = q_e / (4 * np.pi * const.epsilon_0) * 1e9 / kappa
kinetic = const.hbar**2 / (2 * reduced_mass * const.m_e) / q_e * 1e18

# ---------- attraction in and between two polarizable sheets ----------
q = np.linspace(0, 40, 8001)


def sheet_factors(q):
    x, g = r_screen * q, np.exp(-q * spacing)
    den = (1 + x)**2 - (x * g)**2
    return (1 + x - x * g**2) / den, g / den


for qq in (0.2, 1.0, 3.0):
    x, g = r_screen * qq, np.exp(-qq * spacing)
    direct = np.linalg.solve([[1 + x, x * g], [x * g, 1 + x]], [1, g])
    assert np.allclose(direct, sheet_factors(qq), rtol=1e-12)

x_table = np.linspace(0, np.arcsinh(150 / 0.2), 500)
r_table = 0.2 * np.sinh(x_table)
weights = np.full(q.size, q[1] - q[0])
weights[[0, -1]] *= 0.5
bessel = j0(np.outer(r_table, q))
f_intra, f_inter = sheet_factors(q)
extra_spline = CubicSpline(
    x_table, bessel @ (weights * (f_intra - 1 / (1 + r_screen * q))))
inter_spline = CubicSpline(x_table, bessel @ (weights * f_inter))
del bessel


def attraction(r):
    x = np.arcsinh(r / 0.2)
    single = np.pi / (2 * r_screen) * (
        struve(0, r / r_screen) - y0(r / r_screen))
    return (-coulomb * (single + extra_spline(x)),
            -coulomb * inter_spline(x))


q_long = np.linspace(0, 400, 80001)
integrand = sheet_factors(q_long)[0] * j0(2.0 * q_long)
direct = -coulomb * (np.sum(integrand) - 0.5 * (integrand[0]
                     + integrand[-1])) * (q_long[1] - q_long[0])
assert abs(direct / attraction(np.array([2.0]))[0][0] - 1) < 2e-3


# ---------- radial effective-mass problem, zero angular momentum ----------
def mesh(n, step):
    return (np.arange(n) + 0.5) * step


def radial_bands(potential, r, step):
    off = -kinetic / step**2 * (r[:-1] + step / 2) / np.sqrt(r[:-1] * r[1:])
    return 2 * kinetic / step**2 + potential, off


def radial_states(potential, r, step, count):
    diag, off = radial_bands(potential, r, step)
    return eigh_tridiagonal(diag, off, select='i',
                            select_range=(0, count - 1))


r = mesh(500, 0.05)
ground = radial_states(0.05 * r**2, r, 0.05, 1)[0][0]
assert abs(ground / (2 * np.sqrt(0.05 * kinetic)) - 1) < 2e-3


def channels(box, step, count):
    r = mesh(int(round(box / step)), step)
    v_a, v_i = attraction(r)
    return (radial_states(v_a, r, step, count)
            + radial_states(v_i, r, step, count))


e_a, u_a, e_i, u_i = channels(100, 0.05, 120)
bind_a, bind_i = -e_a[0], -e_i[0]
overlap = abs(u_a[:, 0] @ u_i[:, 0])
t = t_hole * overlap
E_I = E_B - spin_orbit + bind_a - bind_i
E_A = E_B - spin_orbit
fine = channels(100, 0.025, 1)
mesh_shift = max(abs(fine[0][0] - e_a[0]), abs(fine[2][0] - e_i[0]))
overlap_shift = abs(abs(fine[1][:, 0] @ fine[3][:, 0]) - overlap)
assert mesh_shift < 2e-3

# Full two-channel problem with the two 1s levels brought into resonance
r = mesh(500, 0.05)
v_a, v_i = attraction(r)
d_a, off = radial_bands(v_a, r, 0.05)
d_i, _ = radial_bands(v_i, r, 0.05)
s_a = eigh_tridiagonal(d_a, off, select='i', select_range=(0, 39))
s_i = eigh_tridiagonal(d_i, off, select='i', select_range=(0, 39))
small_overlap = abs(s_a[1][:, 0] @ s_i[1][:, 0])
align = s_a[0][0] - s_i[0][0]


def resonant_half_gap(tunnel):
    h_a = np.diag(d_a) + np.diag(off, 1) + np.diag(off, -1)
    h_i = np.diag(d_i + align) + np.diag(off, 1) + np.diag(off, -1)
    c = tunnel * np.eye(r.size)
    low = eigh(np.block([[h_a, c], [c, h_i]]), eigvals_only=True,
               subset_by_index=[0, 1])
    return (low[1] - low[0]) / 2


def expanded_half_gap(tunnel, n):
    c = tunnel * (s_a[1][:, :n].T @ s_i[1][:, :n])
    low = np.linalg.eigvalsh(np.block([
        [np.diag(s_a[0][:n]), c], [c.T, np.diag(s_i[0][:n] + align)]]))
    return (low[1] - low[0]) / 2


assert abs(resonant_half_gap(1e-3) / (1e-3 * small_overlap) - 1) < 1e-3
full_half_gap = resonant_half_gap(t_hole)
two_state_error = abs(t_hole * small_overlap / full_half_gap - 1)
many_state_error = abs(expanded_half_gap(t_hole, 40) / full_half_gap - 1)
assert many_state_error < 0.005
assert many_state_error < 0.1 * two_state_error


# ---------- fan and its inversion ----------
def fan(p, ei, eb, c):
    low, up = [], []
    for s in (1, -1):
        mean = (ei + eb - s * p) / 2
        root = np.sqrt(((eb - ei + s * p) / 2)**2 + c**2)
        low.append(mean - root)
        up.append(mean + root)
    return np.array(low + up)


def invert(lines):
    ref = np.mean(lines, axis=0)
    a, b, c, d = lines - ref
    p = (b + d - a - c) / 2
    eb = (b * d - a * c) / (2 * p)
    ei = (a + b + c + d) / 2 - eb
    t2 = ((c - eb) * (eb - a) + (d - eb) * (eb - b)) / 2
    return p, ei + ref, eb + ref, np.sqrt(t2)


for _ in range(200):
    p, c = rng.uniform(0.02, 0.2), rng.uniform(0.01, 0.08)
    ei, eb = rng.uniform(1.9, 2.2, 2)
    matrix = np.diag([ei - p, eb, ei + p, eb])
    matrix[0, 1] = matrix[1, 0] = matrix[2, 3] = matrix[3, 2] = c
    lines = np.linalg.eigvalsh(matrix)
    assert lines[1] < eb < lines[2]
    assert np.allclose(lines, fan(p, ei, eb, c), atol=1e-11)
    assert np.allclose(invert(lines), (p, ei, eb, c), atol=1e-8)

gap = E_B - E_I
ie_weight = (1 + gap / np.sqrt(gap**2 + 4 * t**2)) / 2
h = 1e-4
lower = [np.linalg.eigvalsh([[E_I - p, t], [t, E_B]])[0] for p in (-h, h)]
assert abs(-(lower[1] - lower[0]) / (2 * h) - ie_weight) < 1e-5

# ---------- field inside the bilayer: finite-difference Poisson ----------
F_per_V = 1 / (L_b + eps_b * L_h / eps_h)
F_max = V_max * F_per_V
p_max = spacing * F_max
dz = 0.0025
n_h, n_layer = int(round(L_h / 2 / dz)), int(round(spacing / dz))
z_mid = (np.arange(2 * n_layer) + 0.5) * dz
inside = eps_b / (1 + 0.6 * np.cos(2 * np.pi * (z_mid - spacing / 2)
                                   / spacing))
eps = np.concatenate([np.full(n_h, eps_h), inside, np.full(n_h, eps_h)])
bands = np.zeros((3, eps.size - 1))
bands[0, 1:] = bands[2, :-1] = -eps[1:-1]
bands[1] = eps[:-1] + eps[1:]
rhs = np.zeros(eps.size - 1)
rhs[-1] = eps[-1] * V_max
phi = np.concatenate([[0], solve_banded((1, 1), bands, rhs), [V_max]])
first = n_h + n_layer // 2
centre_drop = phi[first + n_layer] - phi[first]
assert abs(centre_drop / p_max - 1) < 1e-6


# ---------- spin-layer pair Hamiltonian and A-B exchange ----------
def pair_states(electron_layer, p, exchange):
    tz = np.diag([1., -1.])
    tx = np.array([[0., 1.], [1., 0.]])
    valence = (spin_orbit / 2 * np.kron(tz, tz)
               + t * np.kron(tx, np.eye(2)))
    same = np.repeat(np.arange(2) == electron_layer, 2)
    sign = 1 if electron_layer == 1 else -1
    level = E_B - spin_orbit / 2 + bind_a
    ham = np.diag(level - np.where(same, bind_a, bind_i + sign * p))
    ham = ham - valence
    i = 2 * electron_layer
    ham[i, i + 1] += exchange
    ham[i + 1, i] += exchange
    return np.linalg.eigh(ham)


def selected_lines(p, exchange):
    low, up, purity = [], [], []
    for layer, keep in ((1, [0, 2]), (0, [3, 1])):
        energy, vector = pair_states(layer, p, exchange)
        weight = np.sum(vector[keep]**2, axis=0)
        best = np.sort(np.argsort(weight)[-2:])
        low.append(energy[best[0]])
        up.append(energy[best[1]])
        purity.append(weight[best].min())
    return np.array(low + up), min(purity)


lines, purity = selected_lines(p_max, 0)
assert purity > 1 - 1e-9
assert np.allclose(lines, fan(p_max, E_I, E_B, t), atol=1e-10)
exchange = 0.010
scan = np.arange(0, 0.15, 1e-4)
crossing = []
for strength in (0, exchange):
    gaps = [np.diff(pair_states(1, p, strength)[0][:2])[0] for p in scan]
    crossing.append(min(gaps))
assert crossing[0] < 2e-4 and crossing[1] > 5 * crossing[0]
exchange_result = invert(selected_lines(p_max, exchange)[0])

# ---------- two-channel absorption with all excited and unbound states -----
half_width = 0.010
r = mesh(1600, 0.05)
v_a, v_i = attraction(r)
d_a, off = radial_bands(v_a, r, 0.05)
d_i, _ = radial_bands(v_i, r, 0.05)


def absorption(s, p, tunnel, energies):
    """Response of the B channel at zero electron-hole distance."""
    diag = np.empty(2 * r.size)
    diag[0::2] = d_a + E_B + bind_a
    diag[1::2] = d_i + E_I + bind_i - s * p
    ab = np.zeros((5, diag.size), complex)
    ab[1, 1::2] = ab[3, 0::2] = -tunnel
    ab[0, 2:] = ab[4, :-2] = -np.repeat(off, 2)
    source = np.zeros(diag.size, complex)
    source[0] = 1
    result = []
    for energy in energies:
        ab[2] = energy + 1j * half_width - diag
        result.append(-solve_banded((2, 2), ab, source,
                                    check_finite=False)[0].imag)
    return np.array(result)


def peaks(energies, signal):
    k = np.where((signal[1:-1] > signal[:-2])
                 & (signal[1:-1] > signal[2:]))[0] + 1
    a, b, c = signal[k - 1], signal[k], signal[k + 1]
    step = energies[1] - energies[0]
    return energies[k] + step * (a - c) / (2 * (a - 2 * b + c)), b


grid = np.arange(E_B - 0.03, E_B + 0.03, 0.001)
position, height = peaks(grid, absorption(1, 0, 0, grid))
assert abs(position[np.argmax(height)] - E_B) < 1e-3

spectrum_volts = np.array([3.0, 6.0, 9.0])
full_lines = []
for volt in spectrum_volts:
    p = volt * F_per_V * spacing
    low, up = [], []
    for s in (1, -1):
        grid = np.arange(E_I - s * p - 0.10, E_B + 0.16, 0.0015)
        position, height = peaks(grid, absorption(s, p, t_hole, grid))
        low.append(position[0])                  # lowest peak
        up.append(position[1:][np.argmax(height[1:])])   # strongest above
    full_lines.append(low + up)
full_lines = np.array(full_lines).T
model_lines = fan(spectrum_volts * F_per_V * spacing, E_I, E_B, t)
line_deviation = np.max(abs(full_lines - model_lines))
truth = np.array([spacing * F_per_V, E_I, E_B, t])
full_fit = least_squares(
    lambda v: (fan(v[0] * spectrum_volts, v[1], v[2], v[3])
               - full_lines).ravel(), truth, method='lm')
full_rms = np.sqrt(np.mean(full_fit.fun**2))

# Golden-rule dissociation of B into unbound interlayer pairs
to_inter = t_hole * (u_i.T @ u_a[:, 0])
assert np.sum(to_inter**2) / t_hole**2 > 0.99
edge = E_I + bind_i - p_max


def dissociation_width(energies, coupling):
    if E_B <= edge:
        return 0.0
    local = 2 * np.pi * coupling[1:-1]**2 / (
        (energies[2:] - energies[:-2]) / 2)
    ok = energies[1:-1] > 0
    return np.interp(E_B - edge, energies[1:-1][ok], local[ok])


width = dissociation_width(e_i, to_inter)
big = channels(140, 0.05, 120)
width_big = dissociation_width(big[2], t_hole * (big[3].T @ big[1][:, 0]))

# ---------- reading errors: whole fan and one cut ----------
volts = np.arange(1.0, V_max + 0.5)
sigma = 0.002


def fan_model(v):
    return fan(v[0] * volts, v[1], v[2], v[3]).ravel()


fit = least_squares(lambda v: fan_model(v) - fan_model(truth), truth,
                    method='lm')
predicted = sigma * np.sqrt(np.diag(np.linalg.inv(fit.jac.T @ fit.jac)))
samples = []
for _ in range(300):
    data = fan_model(truth) + sigma * rng.standard_normal(4 * volts.size)
    samples.append(least_squares(lambda v: fan_model(v) - data, truth,
                                 method='lm').x)
observed = np.std(samples, axis=0)
assert np.all(abs(observed / predicted - 1) < 0.25)
noisy = fan(p_max, E_I, E_B, t)[:, None] + sigma * rng.standard_normal(
    (4, 4000))
single = invert(noisy)

# ---------- further neglected effects ----------
fermi_speed = 1e6


def gate_balance(field):
    density = const.epsilon_0 * eps_h * field * 1e9 / q_e
    fermi = const.hbar * fermi_speed * np.sqrt(np.pi * density) / q_e
    return field * (L_h + L_b * eps_h / eps_b) + 2 * fermi - V_max


field_h = F_max * eps_b / eps_h
graphene_loss = 1 - brentq(gate_balance, 0, field_h) / field_h
n_box = 600
step = spacing / (n_box + 1)
k_box = const.hbar**2 / (2 * const.m_e) / q_e * 1e18 / step**2
z = (np.arange(n_box) + 1) * step - spacing / 2
box = [eigh_tridiagonal(2 * k_box + f * z, -k_box * np.ones(n_box - 1),
                        eigvals_only=True, select='i',
                        select_range=(0, 0))[0] for f in (0, F_max)]
dipole_shift = 1e15 * q_e * spacing * 1e-9 / (const.epsilon_0 * eps_b)

# ---------- exercise data and extraction ----------
rounded = np.round(fan(p_max, E_I, E_B, t), 4)
p_x, ei_x, eb_x, t_x = invert(rounded)
d_x = p_x / F_max
d_naive = p_x / (V_max / (L_h + L_b))
assert abs(d_x - spacing) < 0.002 and abs(t_x - t) < 0.0005
d_eps = p_x / V_max * (L_b + (eps_b + 1) * L_h / eps_h)
bohr = const.physical_constants['Bohr radius'][0] * 1e9
hartree = const.physical_constants['Hartree energy in eV'][0]


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Rough inputs: mass", reduced_mass, "m_e; surroundings", kappa,
      "; screening length", r_screen, "nm")
print("Layer spacing", spacing, "nm; eps hBN", eps_h, "; eps MoS2", eps_b)
print("hBN total", L_h, "nm; bilayer", L_b, "nm; top voltage", V_max, "V")
show("Valence splitting", 1e3 * spin_orbit, "meV", 1)
show("Hole tunnelling t_h", 1e3 * t_hole, "meV", 1)
show("Intralayer binding", 1e3 * bind_a, "meV", 1)
show("Interlayer binding", 1e3 * bind_i, "meV", 1)
show("Largest binding shift, mesh 0.05 to 0.025 nm", 1e3 * mesh_shift,
     "meV", 3)
show("1s overlap", overlap, "(no unit)", 4)
show("Overlap shift on finer mesh", overlap_shift, "(no unit)", 6)
show("Uncoupled A", 1e3 * E_A, "meV", 1)
show("Uncoupled IE", 1e3 * E_I, "meV", 1)
show("Uncoupled B", 1e3 * E_B, "meV", 1)
show("Model coupling t", 1e3 * t, "meV")
show("Resonant half gap, 1s and 2s in each channel",
     1e3 * expanded_half_gap(t_hole, 2), "meV")
show("Resonant half gap, full two-channel", 1e3 * full_half_gap, "meV")
show("Field in bilayer at top voltage", 10 * F_max, "MV/cm", 3)
show("Field in hBN at top voltage", 10 * field_h, "MV/cm", 3)
show("Uncorrected field V/L_total", 10 * V_max / (L_h + L_b), "MV/cm", 3)
show("Poisson drop between layer centres", 1e3 * centre_drop, "mV")
for volt in (0, 3, 6, 9):
    row = 1e3 * fan(volt * F_per_V * spacing, E_I, E_B, t)
    print(f"Lines L1-L4 at {volt} V (meV):", *[f"{a:.1f}" for a in row])
show("Extracted edF from rounded 9 V lines", 1e3 * p_x, "meV")
show("Extracted E_I", 1e3 * ei_x, "meV")
show("Extracted E_B", 1e3 * eb_x, "meV")
show("Extracted t", 1e3 * t_x, "meV")
show("Extracted t, converted", 1e3 * t_x / hartree, "millihartree", 3)
show("Extracted d", d_x, "nm", 4)
show("Extracted d, converted", d_x / bohr, "bohr", 3)
show("d with uncorrected field", d_naive, "nm", 4)
show("d if eps MoS2 is larger by 1", d_eps, "nm", 4)
show("IE weight of lower line at zero field", ie_weight, "(no unit)", 4)
show("d from initial slope, corrected field", spacing * ie_weight, "nm", 4)
show("Assumed reading error per line", 1e3 * sigma, "meV", 1)
show("Fan-fit error of d (1-9 V)", predicted[0] / F_per_V, "nm", 4)
show("Fan-fit error of t", 1e3 * predicted[3], "meV")
show("Single-cut error of d (9 V)", np.std(single[0]) / F_max, "nm", 4)
show("Single-cut error of t", 1e3 * np.std(single[3]), "meV")
show("Assumed half width in full spectra", 1e3 * half_width, "meV", 1)
show("Largest full-spectrum line deviation", 1e3 * line_deviation, "meV")
show("Full spectra (3,6,9 V): fitted d", full_fit.x[0] / F_per_V, "nm", 4)
show("Full spectra: fitted t", 1e3 * abs(full_fit.x[3]), "meV")
show("Full spectra: rms misfit", 1e3 * full_rms, "meV")
show("Uncoupled IE continuum edge, s=+1, 9 V", 1e3 * edge, "meV", 1)
show("Golden-rule B dissociation width, s=+1, 9 V", 1e3 * width, "meV")
show("Width shift, box 100 to 140 nm", 1e3 * (width_big - width), "meV", 3)
show("Assumed A-B exchange", 1e3 * exchange, "meV", 1)
show("Smallest IE-A gap with exchange, same electron layer", 1e3 * crossing[1], "meV")
show("With exchange: extracted d", exchange_result[0] / F_max, "nm", 4)
show("With exchange: extracted t", 1e3 * exchange_result[3], "meV")
show("Field loss with graphene gates at top voltage", 100 * graphene_loss, "%")
show("Carrier polarization shift, hard box", 1e3 * (box[1] - box[0]),
     "meV", 3)
show("Dipole shift at 1e11 excitons/cm2", 1e3 * dipole_shift, "meV")
show("hBN field / rough 10 MV/cm breakdown", field_h, "(no unit)", 3)
show("Thermal energy at 300 K", 1e3 * const.k * 300 / q_e, "meV", 1)
print("PASS")
```

Output:

```
Rough inputs: mass 0.25 m_e; surroundings 4.0 ; screening length 1.0 nm
Layer spacing 0.615 nm; eps hBN 3.5 ; eps MoS2 6.5
hBN total 30.0 nm; bilayer 1.23 nm; top voltage 9.0 V
Valence splitting: 160.0 meV
Hole tunnelling t_h: 40.0 meV
Intralayer binding: 188.3 meV
Interlayer binding: 96.4 meV
Largest binding shift, mesh 0.05 to 0.025 nm: 0.193 meV
1s overlap: 0.8898 (no unit)
Overlap shift on finer mesh: 0.000327 (no unit)
Uncoupled A: 1940.0 meV
Uncoupled IE: 2031.9 meV
Uncoupled B: 2100.0 meV
Model coupling t: 35.59 meV
Resonant half gap, 1s and 2s in each channel: 33.12 meV
Resonant half gap, full two-channel: 32.62 meV
Field in bilayer at top voltage: 1.580 MV/cm
Field in hBN at top voltage: 2.935 MV/cm
Uncorrected field V/L_total: 2.882 MV/cm
Poisson drop between layer centres: 97.20 mV
Lines L1-L4 at 0 V (meV): 2016.7 2016.7 2115.2 2115.2
Lines L1-L4 at 3 V (meV): 1988.1 2042.3 2111.3 2122.0
Lines L1-L4 at 6 V (meV): 1958.1 2062.7 2108.9 2134.0
Lines L1-L4 at 9 V (meV): 1927.3 2076.1 2107.3 2153.0
Extracted edF from rounded 9 V lines: 97.25 meV
Extracted E_I: 2031.88 meV
Extracted E_B: 2099.97 meV
Extracted t: 35.58 meV
Extracted t, converted: 1.307 millihartree
Extracted d: 0.6153 nm
Extracted d, converted: 11.628 bohr
d with uncorrected field: 0.3375 nm
d if eps MoS2 is larger by 1: 0.7079 nm
IE weight of lower line at zero field: 0.8457 (no unit)
d from initial slope, corrected field: 0.5201 nm
Assumed reading error per line: 2.0 meV
Fan-fit error of d (1-9 V): 0.0061 nm
Fan-fit error of t: 0.54 meV
Single-cut error of d (9 V): 0.0125 nm
Single-cut error of t: 1.56 meV
Assumed half width in full spectra: 10.0 meV
Largest full-spectrum line deviation: 7.73 meV
Full spectra (3,6,9 V): fitted d: 0.5864 nm
Full spectra: fitted t: 33.68 meV
Full spectra: rms misfit: 1.52 meV
Uncoupled IE continuum edge, s=+1, 9 V: 2031.1 meV
Golden-rule B dissociation width, s=+1, 9 V: 5.03 meV
Width shift, box 100 to 140 nm: -0.000 meV
Assumed A-B exchange: 10.0 meV
Smallest IE-A gap with exchange, same electron layer: 4.05 meV
With exchange: extracted d: 0.6155 nm
With exchange: extracted t: 35.78 meV
Field loss with graphene gates at top voltage: 5.99 %
Carrier polarization shift, hard box: -0.103 meV
Dipole shift at 1e11 excitons/cm2: 1.71 meV
hBN field / rough 10 MV/cm breakdown: 0.294 (no unit)
Thermal energy at 300 K: 25.9 meV
PASS
```
